# Reading the radius of a submerged GaAs crystal from its load

## Problem

A cylindrical GaAs crystal is pulled from its melt through a deep layer of liquid boric oxide. The whole crystal lies inside the oxide, and a thin seed rod leads up through the oxide surface to a load cell. Growth is steady: the radius, the shape of the growth interface and the meniscus don't change.

The load, divided by the acceleration of gravity $g$, rises at $G=75.29$ g/h. The crystal lengthens at $v=10.364$ mm/h, measured relative to the flat melt surface. Rough densities at growth temperature are $\rho_s=5.20$ g/cm³ for the solid, $\rho_l=5.70$ g/cm³ for the melt and $\rho_B=1.50$ g/cm³ for the oxide. Rates are quoted to more digits than these densities deserve so that the arithmetic can be followed.

(a) What is the crystal radius $R$, and what relative error results from converting the load gain with the solid density alone?

(b) Suppose that $v$ is not known, but the pull rate $p=8.00$ mm/h and the radius $C=50.00$ mm of the fixed cylindrical crucible are. How do the radius and the error follow then?

(c) Until when do these answers hold?

## A tempting solution

In unit time the crystal gains a disc of volume $\pi R^2v$ and mass $\rho_s\pi R^2v$. If the load cell weighs the crystal, then $G=\rho_s\pi R^2v$, and the radius is

$$
R_A=\sqrt{\frac{G}{\pi\rho_s v}}
=\sqrt{\frac{75.29}{\pi(5.20)(1.0364)}}\ \text{cm}
=2.109\ \text{cm}=21.09\ \text{mm}.
$$

One might defend the neglect of buoyancy as follows. Buoyancy is an upward push on the underside of a body. The underside of this crystal touches melt, not oxide, so the oxide cannot lift it.

## Where it fails

The mass balance is right; the fault is to equate the load gain with the mass gain. The defence fails because the oxide rests on the melt. The melt transmits the oxide's pressure to the base of the crystal. To see what remains after all pressures are added, we need the force balance.

Measure height $z$ upward from the flat melt surface, and pressure relative to the gas above the oxide. The gas density is neglected. Let $H$ be the oxide depth above the flat melt surface, and let the flat growth interface stand at height $h$, held there by the meniscus. The oxide pressure at height $z$ is $\rho_Bg(H-z)$. At the flat melt surface there is no capillary pressure jump, so the melt pressure there is $\rho_BgH$. Rising to the interface through melt lowers it to

$$
P_{\rm base}=g(\rho_BH-\rho_lh).
$$

The upward force on the base is therefore

$$
F_{\rm up}=\pi R^2g(\rho_BH-\rho_lh).
$$

The vertical side wall feels no vertical pressure force. The shoulder does. Let $z(r)$ be the height of the upper surface at distance $r$ from the axis, and neglect the seed's cross-section for now. The downward force is

$$
F_{\rm down}=\int_0^R\rho_Bg\,[H-z(r)]\,2\pi r\,dr .
$$

The volume under the surface $z(r)$, counted from $z=0$, consists of the crystal volume $V$ and the cylinder of height $h$ beneath it:

$$
\int_0^Rz(r)\,2\pi r\,dr=V+\pi R^2h .
$$

Hence

$$
F_{\rm down}=\rho_Bg\left[\pi R^2(H-h)-V\right].
$$

The load contains the weight, plus $F_{\rm down}$, minus $F_{\rm up}$. It also contains the downward pull of the meniscus surface at the crystal's rim. With interfacial tension $\sigma$ and an angle $\alpha$ between that surface and the vertical, this pull is $2\pi R\sigma\cos\alpha$. Dividing by $g$ gives

$$
\begin{aligned}
\frac{F}{g}={}&\rho_sV+\rho_B\left[\pi R^2(H-h)-V\right]
-\pi R^2(\rho_BH-\rho_lh)\\
&+\frac{2\pi R\sigma\cos\alpha}{g}+\text{const}.
\end{aligned}
$$

The constant holds the weight of the seed and rod. The two terms in $H$ cancel, and collecting the rest gives

$$
\frac{F}{g}=(\rho_s-\rho_B)V+(\rho_l-\rho_B)\pi R^2h
+\frac{2\pi R\sigma\cos\alpha}{g}+\text{const}.
$$

The crystal does lose the weight of the oxide it displaces. Its contact with the melt adds meniscus terms, but these are constant in steady growth.

## Right solution

### (a) Known growth rate

With fixed shoulder and interface shapes, $dV/dt=\pi R^2v$. Differentiating the load gives

$$
G=(\rho_s-\rho_B)\pi R^2v .
$$

The radius is therefore

$$
R=\sqrt{\frac{G}{\pi(\rho_s-\rho_B)v}}
=\sqrt{\frac{75.29}{\pi(3.70)(1.0364)}}\ \text{cm}
=2.500\ \text{cm}=25.00\ \text{mm}.
$$

The true mass gain is $\rho_s\pi R^2v=105.81$ g/h. The missing 30.52 g/h is the mass of oxide newly displaced per hour.

For the error, insert the correct $G$ into the tempting formula and write $b=\rho_B/\rho_s=0.2885$:

$$
\frac{R_A}{R}
=\sqrt{\frac{(\rho_s-\rho_B)\pi R^2v}{\pi\rho_sv\,R^2}}
=\sqrt{1-b}.
$$

Relative to the true radius, the underestimate is

$$
1-\frac{R_A}{R}=1-\sqrt{1-0.2885}=0.1565,
$$

or about 16 percent. The radius shortfall is 3.91 mm, which is $3.91\times10^7$ Å. The diameter has the same relative error. At fixed densities, the fraction doesn't depend on the radius or growth rate.

For small $b$, the expansion $\sqrt{1-b}=1-b/2-b^2/8-\cdots$ gives an error of $b/2$ at first order, here 14.42 percent. The next term raises it. The square root explains why a 29 percent loss of signal becomes an error of only about half that size in radius.

The error has a direct consequence for control. If a controller holds $R_A$ at a set point of 25.00 mm, with the actual growth rate known, the true radius is

$$
\frac{25.00\ \text{mm}}{\sqrt{1-b}}=29.64\ \text{mm}.
$$

The crystal is then 18.55 percent larger than its set point. This differs from 15.65 percent because the reference is now the smaller radius.

### (b) Known pull rate

The pull rate is not the growth rate, because the melt surface falls as melt is consumed. Let it fall at speed $u$. The steady meniscus holds a constant volume of melt, so mass conservation gives

$$
\rho_l\pi C^2u=\rho_s\pi R^2v .
$$

Define $k=\rho_s/\rho_l=0.9123$ and $x=R^2/C^2$. Then $u=kxv$. The seed rises at $p$ while the interface descends with the melt surface at $u$, so the crystal lengthens at

$$
v=p+u=p+kxv,
\qquad\text{hence}\qquad
v=\frac{p}{1-kx}.
$$

Now $x$ contains the unknown radius, so it must be solved for together with $R$. Substitution into the correct load gain gives

$$
G\left(1-\frac{kR^2}{C^2}\right)=(\rho_s-\rho_B)\pi R^2p .
$$

Moving both terms with $R^2$ to one side,

$$
R^2=\frac{G}{\pi(\rho_s-\rho_B)p+kG/C^2}.
$$

In centimetres, grams and hours the two terms of the denominator are $\pi(3.70)(0.800)=9.30$ and $(0.9123)(75.29)/25.0=2.75$. Thus $R^2=75.29/12.05=6.25$ cm², and again $R=25.00$ mm. This gives $x=0.2500$ and $v=8.00/(1-0.2281)=10.364$ mm/h, in agreement with the data of part (a).

The effect of omitting buoyancy now depends on how the conversion treats the falling melt level. Suppose first that it includes the fall, using its own estimated radius $R_B$. With $q=R_B^2/C^2$, the estimate satisfies

$$
\rho_s\pi R_B^2\frac{p}{1-kq}
=(\rho_s-\rho_B)\pi R^2\frac{p}{1-kx}.
$$

Divide by $\rho_s\pi C^2p$, then multiply out the denominators:

$$
\begin{aligned}
\frac{q}{1-kq}&=\frac{(1-b)x}{1-kx},\\
q(1-kx)&=(1-b)x(1-kq),\\
q\,[1-kx+(1-b)kx]&=(1-b)x,\\
q(1-bkx)&=(1-b)x .
\end{aligned}
$$

Since $q/x=R_B^2/R^2$,

$$
\frac{R_B}{R}=\sqrt{\frac{1-b}{1-bkx}}
=\sqrt{\frac{0.7115}{0.9342}}=0.8727 .
$$

The estimate is 21.82 mm, an underestimate of 12.73 percent. This error is smaller than in part (a) because too small a radius also implies too slow a fall of the melt. The conversion then assumes too small a growth rate, which pushes the radius estimate back up. In the limit of a very wide crucible, $x\to0$, the two errors become equal.

Suppose instead that the conversion ignores the fall and sets $v=p$. Its estimate $R_C$ obeys $\rho_s\pi R_C^2p=G$, so

$$
\frac{R_C}{R}=\sqrt{\frac{1-b}{1-kx}}
=\sqrt{\frac{0.7115}{0.7719}}=0.960 .
$$

The result is 24.00 mm, an underestimate of 3.99 percent. Two omissions partly cancel: missing buoyancy lowers the estimate, and too small a growth rate raises it. They cancel completely at $kx=b$, and for larger $kx$ the estimate is too high. Near agreement with a measured radius would therefore not show that this conversion is sound. Inserting the true growth rate while still omitting buoyancy would bring back the error of part (a).

### (c) When the crystal reaches the oxide surface

The oxide must cover the crystal. Let the oxide layer be $d_0=60.00$ mm deep before the crystal is present, and let the crystal have a conical shoulder of height $S=15.00$ mm above a cylinder of length $L$. The raised melt of the meniscus takes up some room too. Vertical balance of that melt sets its weight, less the weight of displaced oxide, equal to the suction force on the interface plus the pull at the rim. Its volume is therefore

$$
V_m=\pi R^2h+\frac{2\pi R\sigma\cos\alpha}{(\rho_l-\rho_B)g}.
$$

For the height $h$, treat the meniscus as planar, which neglects its curvature around the crystal. If $\theta$ is its slope angle and $s$ its arc length, then $dz/ds=\sin\theta$ and $\sigma\,d\theta/ds=(\rho_l-\rho_B)gz$. Dividing the second equation by the first gives

$$
(\rho_l-\rho_B)gz\,dz=\sigma\sin\theta\,d\theta .
$$

Integrate from the flat surface, where $z=\theta=0$, to the rim, where $z=h$ and $\theta=90^\circ-\alpha$:

$$
h=\sqrt{\frac{2\sigma(1-\sin\alpha)}{(\rho_l-\rho_B)g}} .
$$

Rough values $\sigma=0.45$ N/m and $\alpha=15^\circ$ give $h=4.02$ mm.

While the crystal is submerged, conservation of oxide volume reads

$$
\pi C^2H=\pi C^2d_0+V_m+\pi R^2L+\tfrac13\pi R^2S .
$$

The top reaches the surface when $H=h+L+S$. Insert this, divide by $\pi C^2$, and collect the terms in $L$:

$$
(1-x)L=d_0-(1-x)h-\left(1-\frac{x}{3}\right)S
+\frac{2x\sigma\cos\alpha}{R(\rho_l-\rho_B)g}.
$$

In millimetres the right side is $60.00-3.02-13.75+0.21=43.44$. Dividing by $1-x=0.75$ gives $L=57.92$ mm. The neglected curvature of the meniscus around the crystal would lower $h$ by about 0.2 mm and raise $L$ by about the same amount. The earlier formulas hold up to this length.

While the shoulder passes through the surface, the load gain changes. Once the full-radius cylinder crosses it, a new steady regime begins. The submerged crystal volume is then $\pi R^2(H-h)$, and conservation of oxide volume becomes

$$
\pi C^2H-V_m-\pi R^2(H-h)=\text{const}.
$$

Every quantity here except $H$ is constant, so $H$ is constant as well. The pressure on the base no longer changes, and the shoulder is in gas. The load now grows with the full mass:

$$
G=\rho_s\pi R^2v .
$$

The tempting formula has become correct, apart from the neglected buoyancy of the gas. In argon at 20 to 60 bar, that buoyancy lowers the gain by roughly 0.1 to 0.6 percent. A calculation that adds the surface pressures for an initial oxide layer of 10.00 mm, with the cylinder already emerged, indeed returns 25.00 mm. Buoyancy still acts, but it is constant. At known $v$, continuing to use $\rho_s-\rho_B$ in this regime would overestimate the radius by the factor $1/\sqrt{1-b}$, or 18.55 percent. At known $p$, with the fall of the melt included, the overestimate is smaller, because too large a radius also implies too fast a growth rate.

## Limits of the model and the real process

A seed of finite radius $a$ leaves the oxide during growth and loses buoyancy. Let $w$ be its speed relative to the oxide surface, and let $y=a^2/C^2$. The crystal top rises at $v$ relative to the melt surface, so $w=v-dH/dt$. Oxide conservation gives $dH/dt=xv-yw$. Therefore

$$
w=v-xv+yw,
\qquad
w=\frac{1-x}{1-y}\,v .
$$

The gain increases by $\rho_B\pi a^2w$. For $a=3.00$ mm this is 0.439 percent of $G$, and the underestimate in part (a) becomes 15.46 percent.

The example resembles fully encapsulated Czochralski growth, with a small crystal compared with large commercial GaAs ingots. Ordinary liquid-encapsulated growth uses a thinner layer from which the crystal emerges, so the crystal is fully submerged there only early in a run. The buoyancy correction then matters, but the radius is still increasing along the shoulder. The changing meniscus load can add tens of percent to the gain. On a cone like the shoulder above, it adds about 20 percent at a radius of 20 mm, about 40 percent at 10 mm, and roughly doubles the gain at 5 mm. The steady formula cannot be used there without that term. A real oxide layer is hotter near the melt than near its top, which breaks the assumption of uniform density. Taking 1.4 or 1.6 g/cm³ instead of 1.5 changes the underestimate to 14.51 or 16.79 percent. For known $v$ the underestimate is thus about 15 to 17 percent.

Departures from steady growth matter less at the following assumed rates:

- A radius increase of 0.01 mm per mm grown changes the meniscus load and raises the gain by 0.40 percent, with $h$ and $\alpha$ held fixed. Starting such a taper requires $\alpha$ to rise by about $0.6^\circ$, which lowers the meniscus load. If this happens over 1 mm of growth, that change alone lowers the gain by about 0.6 percent at a given speed of the crystal top, so its effect has the opposite sign.
- A paraboloidal interface that deepens by 0.05 mm per mm grown lowers the gain by 0.34 percent, because the added solid displaces denser melt.

The crystal also contracts as it cools. Suppose that the temperature profile stays fixed relative to the interface and that the top is 300 K colder than the interface. As the crystal lengthens, its volume then grows as if each new slice were added at the temperature of the top. With a rough linear expansion coefficient of $6\times10^{-6}$ K⁻¹, the displaced oxide volume grows more slowly by the fraction $3(6\times10^{-6})(300)=0.0054$. At a given rate of crystallization, this raises the gain by the fraction $0.0054\,\rho_B/(\rho_s-\rho_B)$, or 0.22 percent. If $v$ is the lengthening rate measured at the cooled top, each unit of added length also stands for more mass, by the fraction $(6\times10^{-6})(300)=0.0018$. The total change at given $v$ is then about 0.40 percent. These figures are for a flat top. With a conical shoulder, an average temperature over the shoulder counts instead. For the 15 mm cone with its tip 40 mm above the interface and 300 K colder in a linear profile, the two changes are 0.16 and 0.34 percent. For a rough oxide viscosity of 10 Pa s, a planar-gap estimate of drag gives about 0.002 percent. Since the radius varies as $\sqrt G$ at known $v$, each of these small changes alters the radius estimate by about half its percentage.

The values used here are listed in the numerical output below.

## Table of computed values

```
Solid GaAs density (rough): 5.20 g/cm3
Molten GaAs density (rough): 5.70 g/cm3
Boric oxide density (rough): 1.50 g/cm3
Crystal radius R: 25.00 mm
Crucible radius C: 50.00 mm
Pull rate p: 8.00 mm/h
Initial oxide layer without crystal: 60.00 mm
Shoulder height: 15.00 mm
Cylinder length at start of sampling: 20.00 mm
Density ratio b = rho_b/rho_s: 0.2885 (no unit)
Density ratio k = rho_s/rho_l: 0.9123 (no unit)
Area ratio x = R^2/C^2: 0.2500 (no unit)
Growth rate v: 10.364 mm/h
Load-cell gain G: 75.29 g/h
True crystal mass gain: 105.81 g/h
A: radius estimate, v known: 21.09 mm
A: underestimate: 15.65 percent
A: radius shortfall: 3.91 mm
A: radius shortfall, converted: 3.912e+07 angstrom
A: first-order underestimate b/2: 14.42 percent
B: radius estimate, p and level drop: 21.82 mm
B: underestimate: 12.73 percent
C: radius estimate, v set equal to p: 24.00 mm
C: underestimate: 3.99 percent
Actual radius if control holds A at R: 29.64 mm
Oversize under that control: 18.55 percent
Cylinder length when top surfaces: 57.92 mm
Thin oxide layer for emerged test: 10.00 mm
Emerged cylinder: radius estimate: 25.00 mm
A: underestimate at oxide 1.4 g/cm3: 14.51 percent
A: underestimate at oxide 1.6 g/cm3: 16.79 percent
Seed radius: 3.00 mm
Seed emergence, change of gain: 0.439 percent
A: underestimate with seed: 15.46 percent
Melt/oxide tension (rough): 0.45 N/m
Growth angle (rough): 15.0 degrees
Meniscus height h: 4.02 mm
Assumed radius taper: 0.01 mm per mm grown
Taper via meniscus, change of gain: 0.404 percent
Assumed interface deepening: 0.05 mm per mm grown
Interface deepening, change of gain: -0.338 percent
Linear expansion of GaAs (rough): 6.0e-06 1/K
Assumed cooling of crystal top: 300 K
Contraction, change of gain: 0.219 percent
Oxide viscosity (rough): 10 Pa s
Viscous drag, change of gain: 0.00178 percent
```
